**Step resolution for a parabolic barrier with one transverse oscillator**

The program treats the cumulative reaction probability N(E) for barrier frequency ω_b and transverse frequency ω, with r = ω/ω_b. Steps count as resolved when dN/dE has a local minimum between every pair of neighbouring thresholds, the first gap being the last to gain one; for the complete ladder this gives a critical ratio r_c = 0.464, against 0.419 for two isolated steps. The program asserts that the transmission formula agrees with direct integration of the Schrödinger equation, and that the sum for N(E) agrees with a two-dimensional Green-function calculation to within 0.005. It also asserts the derivative formulas by finite differences and the high-energy Fourier series by direct summation. Grid searches find no first-gap minimum at 40 sampled ratios from 0.05 to 0.99r_c, and find one at all 40 sampled ratios from 1.01r_c to 3. For a barrier quantum of 1000 cm⁻¹, the critical transverse quantum is 464 cm⁻¹. The output also shows that contrast grows gradually: the first dip is 2.3% deep at r = 0.5 and 93% deep at r = 1.5, relative to the preceding maximum.

## Verification by program

```python
# Result under test: for a parabolic barrier (quantum hw_b) plus one uncoupled
# transverse oscillator (quantum hw), the cumulative reaction probability is
#   N(E) = sum_n 1/(1+exp(-2 pi (E-E_n)/hw_b)),  E_n = V0 + hw (n+1/2),
# and dN/dE has a minimum between every pair of neighbouring thresholds
# when r = w/w_b exceeds a critical ratio fixed by the first gap.
# Scaled symbols: z = 2 pi (E-E_0)/hw_b, spacing d = 2 pi r,
# g(x) = 1/(4 cosh(x/2)^2) is the derivative of one smooth step.
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit


def ladder(z, d, order=0, levels=None):
    """order 0: N; 1: sum of g; 2: sum of g'; 3: sum of g''."""
    z = np.atleast_1d(np.asarray(z, dtype=float))
    count = levels or int((max(z.max(), 0.0) + 45.0) / d) + 2
    x = z[:, None] - d * np.arange(count)[None, :]
    if order == 0:
        return expit(x).sum(axis=1)
    g = expit(x) * expit(-x)
    if order == 2:
        g = -g * np.tanh(x / 2)
    if order == 3:
        g = g * (1 - 6 * g)
    return g.sum(axis=1)


def first_gap(r, levels=None, points=4001):
    """Grid search for a maximum followed by a minimum in the first gap."""
    d = 2 * np.pi * r
    z = np.linspace(0.0, d, points)
    rho = ladder(z, d, 1, levels)
    change = np.diff(rho)
    down = np.where(change < -1e-14)[0]
    if len(down) == 0:
        return None
    i = down[0]
    up = np.where(change[i:] > 1e-14)[0]
    if len(up) == 0:
        return None
    j = i + up[0]
    return z[i], rho[i], z[j], rho[j]


# --- Transmission from the one-dimensional Schroedinger equation ---
def transmission_numeric(a, edge=15.0):
    k = np.sqrt(edge**2 + 2 * a)
    slope_k = edge / k
    psi = 1 / np.sqrt(k) + 0j
    start = [psi, (1j * k - slope_k / (2 * k)) * psi]
    sol = solve_ivp(lambda x, y: [y[1], -(x * x + 2 * a) * y[0]],
                    (edge, -edge), start, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    f, df = sol.y[:, -1]
    # the derivative of k has the opposite sign on the left side
    incoming = 0.5 * np.sqrt(k) * (f + (df - slope_k / (2 * k) * f) / (1j * k))
    return 1 / abs(incoming)**2


scatter = []
for a in (-0.3, 0.1, 0.5):
    numeric, formula = transmission_numeric(a), expit(2 * np.pi * a)
    assert abs(numeric - formula) < 2e-4
    scatter.append((a, numeric, formula))


# --- N(E) from the two-dimensional Green function, hbar = m = w_b = 1 ---
def kinetic(n, h):
    i = np.arange(n)
    diff = i[:, None] - i[None, :]
    safe = np.where(diff == 0, 1, diff)
    sign = np.where(diff % 2 == 0, 1.0, -1.0)
    return np.where(diff == 0, np.pi**2 / 3, 2 * sign / safe**2) / (2 * h * h)


def green_trace(energies, r):
    x = np.linspace(-7, 7, 57)
    y = np.linspace(-4.8, 4.8, 17)
    hx = kinetic(len(x), x[1] - x[0]) - np.diag(x**2 / 2)
    hy = kinetic(len(y), y[1] - y[0]) + np.diag(r**2 * y**2 / 2)
    h = np.kron(hx, np.eye(len(y))) + np.kron(np.eye(len(x)), hy)
    right = np.repeat(20 * np.clip((x - 3.5) / 3.5, 0, None)**3, len(y))
    left = np.repeat(20 * np.clip((-x - 3.5) / 3.5, 0, None)**3, len(y))
    values = []
    for e in energies:
        green = np.linalg.inv(np.diag(e + 1j * (left + right)) - h)
        values.append(4 * left @ (abs(green)**2) @ right)
    return values


green_energies = (0.5, 1.0, 2.0)
green_values = green_trace(green_energies, 1.0)
sum_values = [ladder(2 * np.pi * (e - 0.5), 2 * np.pi)[0]
              for e in green_energies]
assert np.allclose(green_values, sum_values, atol=5e-3)

# --- Derivatives of the ladder sums by finite differences ---
z_test, h = np.linspace(-3, 12, 31), 1e-4
for order in (0, 1, 2):
    finite = (ladder(z_test + h, 3.1, order)
              - ladder(z_test - h, 3.1, order)) / (2 * h)
    assert np.allclose(finite, ladder(z_test, 3.1, order + 1), atol=1e-7)


# --- Ripple high above the first threshold: Fourier series ---
def interior(y, r):
    k = np.arange(1, 40)
    q = np.pi * k / r
    return 1 + 2 * np.sum(q / np.sinh(q) * np.cos(2 * np.pi * k * y))


for r in (0.4, 0.8, 1.5):
    d = 2 * np.pi * r
    for y in (0.0, 0.2, 0.5):
        assert abs(d * ladder((40 + y) * d, d, 1)[0] - interior(y, r)) < 1e-9


# --- Threshold ratio for each gap of the complete ladder ---
def lowest_slope(r, gap):
    d = 2 * np.pi * r
    low = (gap - 1) * d
    best = minimize_scalar(lambda z: ladder(z, d, 2)[0], method="bounded",
                           bounds=(low, low + d / 2),
                           options={"xatol": 1e-10})
    return best.fun, best.x


gaps = (1, 2, 3, 5, 10)
gap_ratio = [brentq(lambda r: lowest_slope(r, j)[0], 0.15, 0.7, xtol=1e-11)
             for j in gaps]
r_c = gap_ratio[0]
d_c = 2 * np.pi * r_c
z_c = lowest_slope(r_c, 1)[1]
inflection = np.log(2 + np.sqrt(3))
assert abs(ladder(z_c, d_c, 2)[0]) < 1e-8
assert abs(ladder(z_c, d_c, 3)[0]) < 1e-5
assert d_c - z_c > inflection
assert all(np.diff(gap_ratio) < 0)
for r in np.linspace(0.05, 0.99 * r_c, 40):
    assert first_gap(r) is None
for r in np.linspace(1.01 * r_c, 3.0, 40):
    assert first_gap(r) is not None

# --- Two isolated steps, and the effect of a third step ---
r_two = inflection / np.pi
assert first_gap(0.99 * r_two, levels=2) is None
assert first_gap(1.01 * r_two, levels=2) is not None
r_between = 0.5 * (r_two + r_c)
assert first_gap(r_between, levels=2) is not None
assert first_gap(r_between, levels=3) is None

# --- Width of one peak, in units of hw_b ---
half = brentq(lambda x: expit(x) * expit(-x) - 0.125, 0.1, 5)
width = 2 * half / (2 * np.pi)
assert abs(width - 2 / np.pi * np.log(1 + np.sqrt(2))) < 1e-10

# --- Worked example with round model parameters, in cm^-1 ---
v0, barrier, transverse, soft = 3000.0, 1000.0, 1500.0, 400.0
r_ex = transverse / barrier
d_ex = 2 * np.pi * r_ex
e0 = v0 + transverse / 2
scale = 2 * np.pi / barrier
assert first_gap(soft / barrier) is None

print(f"V0 = {v0:.0f} cm^-1, hw_b = {barrier:.0f} cm^-1")
print(f"hw = {transverse:.0f} cm^-1, ratio r = {r_ex:.3f}")
print("Transmission: energy/hw_b, numerical, formula")
for row in scatter:
    print(f"  {row[0]:5.2f}  {row[1]:.5f}  {row[2]:.5f}")
print("N at r=1: (E-V0)/hw_b, 2D Green function, sum")
for e, p, q in zip(green_energies, green_values, sum_values):
    print(f"  {e:5.2f}  {p:.4f}  {q:.4f}")
print("Example: E (cm^-1), N, dN/dE (1/cm^-1)")
for m in range(6):
    energy = e0 + m * transverse / 2
    z = scale * (energy - e0)
    place = "threshold" if m % 2 == 0 else "midpoint"
    print(f"  {energy:.0f}  {ladder(z, d_ex)[0]:.5f}  "
          f"{scale * ladder(z, d_ex, 1)[0]:.4e}  {place}")
zmax, top, zmin, bottom = first_gap(r_ex, points=40001)
print(f"First maximum: E = {e0 + zmax / scale:.1f} cm^-1, "
      f"dN/dE = {scale * top:.4e} 1/cm^-1")
print(f"First minimum: E = {e0 + zmin / scale:.1f} cm^-1, "
      f"dN/dE = {scale * bottom:.4e} 1/cm^-1")
print(f"Peak width (FWHM)/hw_b = {width:.4f}")
print(f"Peak width in example = {width * barrier:.1f} cm^-1")
print(f"Two isolated steps: threshold ratio = {r_two:.5f}")
print(f"Complete ladder: critical ratio r_c = {r_c:.5f}")
print(f"Critical spacing d_c = {d_c:.5f}, position z_c = {z_c:.4f}")
print(f"d_c - z_c = {d_c - z_c:.4f}, ln(2+sqrt3) = {inflection:.4f}")
print(f"Critical hw in example = {r_c * barrier:.1f} cm^-1")
print(f"hw = {soft:.0f} cm^-1: r = {soft / barrier:.2f}, "
      f"first dip present: {first_gap(soft / barrier) is not None}")
print("Gap number, ratio at which its dip appears")
for j, r in zip(gaps, gap_ratio):
    print(f"  {j:2d}  {r:.5f}")
print("r, first-gap dip depth 1-min/max (percent)")
for r in (0.5, width, 0.75, 1.0, 1.5):
    _, top, _, bottom = first_gap(r, points=40001)
    print(f"  {r:.4f}  {100 * (1 - bottom / top):.3f}")
print("r, high-energy visibility (max-min)/(max+min) (percent)")
for r in (soft / barrier, r_c, width, 1.0, 1.5):
    high, low = interior(0.0, r), interior(0.5, r)
    print(f"  {r:.4f}  {100 * (high - low) / (high + low):.3f}")
print("success")
```

It prints:

```
V0 = 3000 cm^-1, hw_b = 1000 cm^-1
hw = 1500 cm^-1, ratio r = 1.500
Transmission: energy/hw_b, numerical, formula
  -0.30  0.13182  0.13182
   0.10  0.65211  0.65211
   0.50  0.95858  0.95858
N at r=1: (E-V0)/hw_b, 2D Green function, sum
   0.50  0.5015  0.5019
   1.00  1.0004  1.0001
   2.00  2.0004  2.0000
Example: E (cm^-1), N, dN/dE (1/cm^-1)
  3750  0.50008  1.5713e-03  threshold
  4500  1.00000  1.1089e-04  midpoint
  5250  1.50000  1.5718e-03  threshold
  6000  2.00000  1.1090e-04  midpoint
  6750  2.50000  1.5718e-03  threshold
  7500  3.00000  1.1090e-04  midpoint
First maximum: E = 3750.1 cm^-1, dN/dE = 1.5713e-03 1/cm^-1
First minimum: E = 4500.0 cm^-1, dN/dE = 1.1089e-04 1/cm^-1
Peak width (FWHM)/hw_b = 0.5611
Peak width in example = 561.1 cm^-1
Two isolated steps: threshold ratio = 0.41920
Complete ladder: critical ratio r_c = 0.46424
Critical spacing d_c = 2.91689, position z_c = 0.9130
d_c - z_c = 2.0038, ln(2+sqrt3) = 1.3170
Critical hw in example = 464.2 cm^-1
hw = 400 cm^-1: r = 0.40, first dip present: False
Gap number, ratio at which its dip appears
   1  0.46424
   2  0.35698
   3  0.30333
   5  0.24552
  10  0.18271
r, first-gap dip depth 1-min/max (percent)
  0.5000  2.310
  0.5611  9.725
  0.7500  38.661
  1.0000  68.438
  1.5000  92.943
r, high-energy visibility (max-min)/(max+min) (percent)
  0.4000  1.220
  0.4642  3.115
  0.5611  8.285
  1.0000  52.250
  1.5000  86.819
success
```
